# The hydrogen 1s photoionization cross section: two derivations and numerical checks, part 1

(Sections cited here and not found follow in the later parts.)

## Definitions and conventions

The system is one nonrelativistic electron, without spin, bound to a point proton that is fixed at the origin. Rydberg atomic units are used: $\hbar = 1$, $2m = 1$, and the Bohr radius $a_0 = \hbar^2/(m e_0^2) = 1$, where $e_0$ is the elementary charge in Gaussian units. These choices force $e_0^2 = 2$. The fine-structure constant $\alpha = e_0^2/(\hbar c)$ then fixes $c = 2/\alpha$. Energies are in rydbergs ($1\ \mathrm{Ry} = 13.6057$ eV), times in $\hbar/\mathrm{Ry}$, and areas in $a_0^2 = 28.0029$ Mb, with $1\ \mathrm{Mb} = 10^{-22}\ \mathrm{m}^2$. The letter $e$ is kept for Euler's number, so the $e^4$ in the threshold value is $\exp(4)$ and has nothing to do with the charge.

The Hamiltonian is

$$H = -\nabla^2 - \frac{2}{r}. \tag{1}$$

The initial state is $\phi(\mathbf r) = \pi^{-1/2} e^{-r}$. Since $\nabla^2 e^{-r} = (1 - 2/r)e^{-r}$, one has $H\phi = -\phi$, so the binding energy is 1 Ry. Its reduced radial function is $u_{1s} = 2re^{-r}$, defined by $\phi = (u_{1s}/r)Y_{00}$. A photoelectron of wave number $k$ has energy $E = k^2$ and speed $v = k/m = 2k$, so $v/c = \alpha k$. Energy conservation gives the photon energy, and two abbreviations recur:

$$\omega = 1 + k^2, \qquad \nu = \frac1k, \qquad \gamma = \arctan k .$$

The light is a weak classical monochromatic wave, linearly polarized along the unit vector $\hat{\boldsymbol\epsilon}$. It is treated in the electric-dipole approximation, which neglects the variation of the field over the atom, and to first order in the field. Within this model the cross section is

$$\sigma(\omega) = \frac{2^9\pi^2\alpha}{3}\,\frac{1}{\omega^4}\,\frac{e^{-4\nu\arctan k}}{1 - e^{-2\pi\nu}}\;a_0^2, \qquad \sigma(1) = \frac{2^9\pi^2\alpha}{3e^4}\,a_0^2 . \tag{2}$$

This is the Stobbe formula. It is exact in one sense: no approximation is made in the initial state, the final state or the matrix element of the model just defined. The model itself is approximate.

## The cross section as a dipole matrix element

Take $\hat{\boldsymbol\epsilon}$ along $z$. An electron of charge $-e_0$ in the field $F\cos\omega t$ has the interaction $V = \mathcal E z\cos\omega t$ with $\mathcal E = e_0F$. With the atom in $\phi$ at $t = 0$, first-order perturbation theory gives the amplitude of a final eigenstate $f$ as

$$c_f(T) = -i\,\frac{\mathcal E}{2}\,z_{fi}\int_0^T dt\left[e^{i(\omega_{fi}-\omega)t} + e^{i(\omega_{fi}+\omega)t}\right],$$

with $z_{fi} = \langle f|z|\phi\rangle$ and $\omega_{fi} = E_f + 1 > 0$. The second term is never resonant and stays bounded as $T$ grows. The first has squared modulus $\sin^2(\Delta T/2)/(\Delta/2)^2$ with $\Delta = \omega_{fi} - \omega$. This function of $\Delta$ has area $2\pi T$ and width of order $1/T$, so it tends to $2\pi T\,\delta(\Delta)$. The rate is therefore $2\pi(\mathcal E/2)^2\sum_f|z_{fi}|^2\delta(\omega_{fi} - \omega)$.

The time-averaged energy flux of the wave is $cF^2/(8\pi)$. Dividing by the photon energy $\omega$ and using $cF^2 = (c/e_0^2)\mathcal E^2 = \mathcal E^2/\alpha$ gives the photon flux $\mathcal E^2/(8\pi\alpha\omega)$. The cross section is the rate divided by the flux:

$$\sigma = 2\pi\,\frac{\mathcal E^2}{4}\,\frac{8\pi\alpha\omega}{\mathcal E^2}\sum_f|z_{fi}|^2\delta(\omega_{fi}-\omega) = 4\pi^2\alpha\,\omega\sum_f|z_{fi}|^2\,\delta(\omega_{fi}-\omega). \tag{3}$$

With $2m = \hbar = 1$ the oscillator strength $2m\omega_{fi}|z_{fi}|^2/\hbar$ is $f = \omega_{fi}|z_{fi}|^2$, so (3) also reads $\sigma = 4\pi^2\alpha\,df/dE$. The sum over $f$ may run over any orthonormal basis of continuum eigenstates of $H$. The two derivations below differ in this basis: angular-momentum eigenstates normalized in energy in the first, scattering states labelled by the asymptotic momentum in the second.

## First derivation: the energy-normalized p wave

### Angular reduction

Write the final states as $(u_{kl}(r)/r)\,Y_{lm}$, normalized to $\delta(E - E')$, so that the delta function in (3) removes the energy integral and leaves the sum over $l, m$. Because $z = r\cos\theta$, $Y_{00} = (4\pi)^{-1/2}$ and $Y_{10} = (3/4\pi)^{1/2}\cos\theta$, one has $\cos\theta\,Y_{00} = Y_{10}/\sqrt3$. Orthonormality of the spherical harmonics leaves only $l = 1$, $m = 0$, with the factor $1/\sqrt3$. Writing $u_k$ for the p-wave function,

$$\sigma = \frac{4\pi^2\alpha}{3}\,\omega R^2, \qquad R = \int_0^\infty u_k\, r\, u_{1s}\,dr, \qquad \frac{df}{dE} = \frac{\omega R^2}{3}, \tag{4}$$

$$u_k'' + \left(k^2 + \frac2r - \frac{2}{r^2}\right)u_k = 0 . \tag{5}$$

### Large-distance form and energy normalization

Insert $u = e^{ikr}r^\beta(1 + c_1/r + \dots)$ into (5). The terms of order $r^0$ cancel. At order $1/r$ the constant $c_1$ drops out, because it enters as $-k^2c_1 + k^2c_1$, and what remains is $2ik\beta + 2 = 0$, so $\beta = i\nu$. The function $e^{ikr}r^{i\nu}$ solves (5) up to a residual potential of order $r^{-2}$. That residual is integrable at infinity, so it changes the solution only by a relative amount of order $1/r$. A real solution thus behaves as

$$u \to a\sin\varphi_k(r), \qquad \varphi_k = kr + \nu\ln 2kr + \delta_k , \tag{6}$$

with an amplitude $a$ and a constant phase $\delta_k$ whose value is not needed.

For two regular solutions at energies $E = k^2$ and $E' = k'^2$, equation (5) gives $(u_Eu_{E'}' - u_E'u_{E'})' = (E - E')u_Eu_{E'}$, since the potential terms cancel. Both functions vanish at $r = 0$, so

$$\int_0^L u_Eu_{E'}\,dr = \frac{\left[u_Eu_{E'}' - u_E'u_{E'}\right]_{r=L}}{E - E'} . \tag{7}$$

At large $L$ the numerator is $aa'[k'\sin\varphi\cos\varphi' - k\cos\varphi\sin\varphi']$, where the prime on $\varphi$ refers to $k'$. The product formulas turn it into $\tfrac12aa'[(k + k')\sin(\varphi - \varphi') + (k' - k)\sin(\varphi + \varphi')]$. Dividing by $(k - k')(k + k')$,

$$\int_0^L u_Eu_{E'}\,dr \to \frac{aa'}{2}\left[\frac{\sin(\varphi - \varphi')}{k - k'} - \frac{\sin(\varphi + \varphi')}{k + k'}\right].$$

The second term is bounded and oscillates ever faster in $k'$ as $L$ grows, so it integrates to zero against a smooth function. In the first, $\varphi - \varphi' \approx \Lambda(k - k')$ with $\Lambda = \partial_k\varphi = L - \nu^2\ln 2kL + O(1) \to \infty$, and $\sin(\Lambda x)/x \to \pi\delta(x)$. The overlap is $(\pi a^2/2)\,\delta(k - k')$, and $\delta(k - k') = 2k\,\delta(E - E')$. Normalization in energy requires $\pi ka^2 = 1$:

$$u_k \to (\pi k)^{-1/2}\sin\varphi_k . \tag{8}$$

The same identity connects (8) with states in a box. Write $u = c\,q^{-1/2}\sin\varphi$ with $d\varphi/dr = q$. Substitution in (5) shows that this is exact if $q^2 = Q + q^{1/2}(q^{-1/2})''$, where $Q$ is the bracket in (5). The solution with $q \to k$ at infinity has $c^2 = ka^2$, which is $1/\pi$ for (8). Letting $E' \to E$ in (7) gives $\int_0^Lu^2dr = u'\partial_Eu - u\,\partial_Eu'$ at $r = L$. At a node this equals $(cq^{1/2})(cq^{-1/2}\partial_E\varphi) = \partial_E\varphi/\pi$. The box levels satisfy $\varphi(L, E_n) = n\pi + \text{const}$, so the integral is $dn/dE$: an energy-normalized function is a unit-normalized box function times the square root of the level density.

### The radial integral by a Laplace transform

The regular solution of (5) starts as $r^2$. Put $u = r^2w$ with $w(0) = 1$. Then $u'' = r^2w'' + 4rw' + 2w$, the last term cancels the centrifugal term, and multiplication by $r^2$ gives

$$(r^4w')' + (k^2r^4 + 2r^3)\,w = 0 . \tag{9}$$

Define

$$J(s) = \int_0^\infty r^3w\,e^{-sr}dr, \qquad K(s) = \int_0^\infty r^4w\,e^{-sr}dr = -J'(s).$$

By (6), $r^3w = ru$ grows only like $r$, so both integrals converge and are analytic for $\operatorname{Re}s > 0$. Multiply (9) by $e^{-sr}$ and integrate. Two partial integrations, whose boundary terms vanish through the factor $r^4$ at the origin and the exponential at infinity, give

$$\int_0^\infty e^{-sr}(r^4w')'dr = s\int_0^\infty r^4w'e^{-sr}dr = -s\int_0^\infty w\,(4r^3 - sr^4)\,e^{-sr}dr = -4sJ + s^2K .$$

The remaining terms of (9) give $k^2K + 2J$. Hence

$$(s^2 + k^2)\,K = (4s - 2)\,J, \qquad \frac{J'}{J} = \frac{2 - 4s}{s^2 + k^2}. \tag{10}$$

The 2 comes from the Coulomb term and the $4s$ from the kinetic terms. The term $-4s/(s^2 + k^2)$ integrates to $-2\ln(s^2 + k^2)$. For the other, $\frac{d}{ds}[-2\nu\arctan(k/s)] = 2\nu\,(k/s^2)/(1 + k^2/s^2) = 2/(s^2 + k^2)$. The constant of integration follows from large $s$, where only small $r$ contributes, $w \to 1$ and $J \to 3!/s^4$:

$$J(s) = \frac{6}{(s^2 + k^2)^2}\,e^{-2\nu\arctan(k/s)} . \tag{11}$$

For real $s > 0$ write $s \pm ik = \rho e^{\pm i\vartheta}$ with $\vartheta = \arctan(k/s)$. Then $(s - ik)^{-i\nu}(s + ik)^{i\nu} = \exp[i\nu\cdot 2i\vartheta] = e^{-2\nu\vartheta}$, so

$$J(s) = 6\,(s - ik)^{-2-i\nu}(s + ik)^{-2+i\nu} . \tag{12}$$

With principal branches both sides are analytic in $\operatorname{Re}s > 0$ and agree on the real axis, so (12) holds in the whole half-plane. At $s = 1$, where $s^2 + k^2 = \omega$, equations (10) and (11) give

$$K(1) = \frac{2J(1)}{\omega} = \frac{12}{\omega^3}\,e^{-2\nu\gamma} . \tag{13}$$

### The asymptotic amplitude from the singularity of $J$

Let $A$ be the amplitude of $r^2w$ in the sense of (6). It is fixed by the behaviour of $J$ at the edge of convergence. At large $r$,

$$r^3w = \frac{A}{2i}\,e^{i\delta_k}(2k)^{i\nu}\,r^{1+i\nu}e^{ikr} + \text{complex conjugate} + O(1).$$

Set $s = ik + \varepsilon$ with real $\varepsilon \to 0^+$. The first term contributes $\int_0^\infty r^{1+i\nu}e^{-\varepsilon r}dr = \Gamma(2 + i\nu)\,\varepsilon^{-2-i\nu}$ times its prefactor. The conjugate term contributes a power of $\varepsilon + 2ik$, which stays finite. The bounded remainder contributes at most $O(1/\varepsilon)$, and any finite range of $r$ contributes a finite amount. Since $|\varepsilon^{-i\nu}| = |(2k)^{i\nu}| = 1$,

$$\varepsilon^2|J(ik + \varepsilon)| \to \frac A2\,|\Gamma(2 + i\nu)| .$$

From (12) the same limit is $6\,|(2ik)^{-2+i\nu}|$. Here $(2ik)^{i\nu} = \exp[i\nu(\ln 2k + i\pi/2)]$ has modulus $e^{-\pi\nu/2}$, so the limit is $6e^{-\pi\nu/2}/(4k^2)$ and

$$A = \frac{3e^{-\pi\nu/2}}{k^2\,|\Gamma(2 + i\nu)|} . \tag{14}$$

In the language of Coulomb functions, $r^2w = A\,F_1(-\nu, kr)$ for the regular function of unit asymptotic amplitude, whose Sommerfeld parameter is negative for attraction. The reflection formula $\Gamma(x)\Gamma(1 - x) = \pi/\sin\pi x$ at $x = i\nu$, multiplied by $i\nu$, gives

$$|\Gamma(1 + i\nu)|^2 = \frac{i\nu\pi}{\sin i\pi\nu} = \frac{\pi\nu}{\sinh\pi\nu}, \qquad |\Gamma(2 + i\nu)|^2 = (1 + \nu^2)\frac{\pi\nu}{\sinh\pi\nu}, \tag{15}$$

the second from $\Gamma(2 + i\nu) = (1 + i\nu)\Gamma(1 + i\nu)$. With $e^{-\pi\nu}\sinh\pi\nu = (1 - e^{-2\pi\nu})/2$ and $k^3(1 + \nu^2)\nu = k^3\cdot(\omega/k^2)\cdot(1/k) = \omega$,

$$kA^2 = \frac{9\,e^{-\pi\nu}\sinh\pi\nu}{\pi k^3(1 + \nu^2)\nu} = \frac{9\,(1 - e^{-2\pi\nu})}{2\pi\omega} . \tag{16}$$

### Assembly

By (8) the energy-normalized function is $u_k = r^2w/\sqrt{\pi kA^2}$, so $R = \int u_k\,r\,(2re^{-r})\,dr = 2K(1)/\sqrt{\pi kA^2}$. With (13) and (16),

$$R^2 = \frac{4\cdot144\,e^{-4\nu\gamma}}{\omega^6}\cdot\frac{2\pi\omega}{9\pi(1 - e^{-2\pi\nu})} = \frac{128}{\omega^5}\,\frac{e^{-4\nu\gamma}}{1 - e^{-2\pi\nu}} . \tag{17}$$

Equation (4) multiplies this by $4\pi^2\alpha\omega/3$, and $4\cdot128 = 2^9$, which is (2).

### Velocity and acceleration forms

The commutator $[H, z] = [-\partial_z^2, z] = -2\partial_z$ has the matrix element $\omega z_{fi}$ between exact eigenstates, because $H$ may be moved onto $f$ by partial integration when the other factor decays exponentially. Since $-2\partial_z\phi = 2\cos\theta\,\phi$, the angular factor is that of $z$, and $\omega R = 2\int u_ku_{1s}dr$. A second commutator gives $[H, [H, z]] = -2[V_C, \partial_z] = 2\,\partial_zV_C = 4z/r^3$ for $V_C = -2/r$, with matrix element $\omega^2z_{fi}$. Here $H$ is moved across the p-wave function $\cos\theta\,\phi$, whose reduced radial part $g \propto re^{-r}$ vanishes only linearly at the origin. The surface term $u_kg' - u_k'g$ still vanishes there as $r^2$. Thus

$$R = \frac2\omega\int_0^\infty u_ku_{1s}\,dr = \frac{4}{\omega^2}\int_0^\infty\frac{u_ku_{1s}}{r^2}\,dr . \tag{18}$$

In terms of $w$ the first equality reads $K(1) = 2J(1)/\omega$, which is (13). The Laplace equation (10) at $s = 1$ and the equivalence of the length and velocity forms are the same statement.

## Second derivation: the incoming-wave state in parabolic coordinates

### The state

The final states are now $\psi_{\mathbf k}$, labelled by a vector $\mathbf k$ and normalized to $\delta^3(\mathbf k - \mathbf k')$. In (3) the sum becomes $\int k^2dk\,d\Omega\;\delta(k^2 + 1 - \omega) = (k/2)\int d\Omega$, because $dE = 2k\,dk$. Hence

$$\frac{d\sigma}{d\Omega} = 4\pi^2\alpha\omega\,\frac k2\,\left|\langle\psi_{\mathbf k}|\hat{\boldsymbol\epsilon}\cdot\mathbf r|\phi\rangle\right|^2 . \tag{19}$$

Let $\zeta = \hat{\mathbf k}\cdot\mathbf r$ and define the parabolic coordinates $\xi = r + \zeta$, $\eta = r - \zeta$, both running over $[0, \infty)$. Try

$$\psi_{\mathbf k} = (2\pi)^{-3/2}N\,e^{ik\zeta}f(\xi), \qquad f(0) = 1 . \tag{20}$$

The gradient is $\nabla\xi = \hat{\mathbf r} + \hat{\mathbf k}$. It follows that $|\nabla\xi|^2 = 2 + 2\zeta/r = 2\xi/r$, that $\hat{\mathbf k}\cdot\nabla\xi = \zeta/r + 1 = \xi/r$, and that $\nabla^2\xi = \nabla^2r = 2/r$. Therefore

$$\nabla^2\left(e^{ik\zeta}f\right) = e^{ik\zeta}\left[-k^2f + 2ik\frac\xi rf' + \frac{2\xi}{r}f'' + \frac2rf'\right].$$

In $\nabla^2\psi + (k^2 + 2/r)\psi = 0$ the $k^2$ terms cancel and every remaining term carries the factor $2/r$. This is the property of the Coulomb potential that makes (20) work:

$$\xi f'' + (1 + ik\xi)f' + f = 0 . \tag{21}$$

A power series $f = \sum_nf_n\xi^n$ gives $(n + 1)^2f_{n+1} = -(1 + ikn)f_n = -ik\,(n - i\nu)f_n$. With the rising factorial $(a)_n = a(a + 1)\cdots(a + n - 1)$ the solution is

$$f = \sum_{n=0}^\infty\frac{(-i\nu)_n}{(n!)^2}(-ik\xi)^n = M(-i\nu, 1, -ik\xi), \tag{22}$$

Kummer's confluent hypergeometric function. Its first terms are $f = 1 - \xi + \dots$

At large $\xi$ equation (21) has two kinds of solution. A power $\xi^\beta$ balances $ik\xi f' + f$ if $ik\beta + 1 = 0$, so $\beta = i\nu$. For the other put $f = e^{-ik\xi}g$, which turns (21) into $\xi g'' + (1 - ik\xi)g' + (1 - ik)g = 0$; a power $\xi^{\beta'}$ needs $-ik\beta' + 1 - ik = 0$, so $\beta' = -1 - i\nu$. Thus

$$f \to c_1\xi^{i\nu}\left[1 + O(1/\xi)\right] + c_2\,\xi^{-1-i\nu}e^{-ik\xi}\left[1 + O(1/\xi)\right] . \tag{23}$$

Multiplied by $e^{ik\zeta}$, the first term is a plane wave with a logarithmic phase and the second is $e^{-ikr}\xi^{-1-i\nu}$, an incoming spherical wave. The function $f$ is bounded.

The first derivation has given the Stobbe formula (2), and the second has so far found the form of the incoming-wave state and its behaviour at large $\xi$. It remains to normalize that state and evaluate its matrix element, to compare the two derivations, and to examine the threshold, high energies, the limits of the model and the numerical checks.
